# Quartic Landau coefficients of a cubic paraelectric from third-order dielectric response: a program that tests the result

```python
"""Third-order dielectric response of a cubic paraelectric.

Result under test, for n.P = chi*E + chi3(n)*E^3 + ... with E along n:
  a11 = -chi3[100]/(4 chi^4)
  a12 = -(3 chi3[111] - chi3[100])/(4 chi^4)
  chi3[110] = (chi3[100] + 3 chi3[111])/4
The crystal is taken to have inversion symmetry, so F has no Px Py Pz term.
Free energy density: F = a1 P^2 + a11 sum Pi^4 + a12 sum Pi^2 Pj^2
                         + sixth-order terms, and E = dF/dP.
chi includes the vacuum permittivity (SI). All internal values are SI.
The responses are found by solving the vector equation of state.
"""
import numpy as np
import sympy as sp
from scipy.constants import epsilon_0, c as light_speed

MV_CM = 1e8                       # V/m
UC_CM2 = 1e-2                     # C/m^2
CHI3_UNIT = UC_CM2 / MV_CM**3     # uC/cm^2 per (MV/cm)^3

# Round model inputs
chi_rel = 300.0
chi = chi_rel * epsilon_0
chi3_100 = -30.0 * CHI3_UNIT
chi3_111 = -18.0 * CHI3_UNIT
a111, a112, a123 = 5e9, 3e9, -3e9       # J m^9/C^6
temperature, curie_constant = 300.0, 8e4   # K
heat_capacity = 3e6                        # J/(m^3 K)
work_field = 0.05 * MV_CM
breakdown_field = 0.3 * MV_CM              # rough


def recover(response_100, response_111):
    """Quartic coefficients from two longitudinal responses."""
    first = -response_100 / (4 * chi**4)
    second = -(3 * response_111 - response_100) / (4 * chi**4)
    return first, second


def predict_110(value_100, value_111):
    return (value_100 + 3 * value_111) / 4


a1 = 1 / (2 * chi)
a11, a12 = recover(chi3_100, chi3_111)
chi3_110 = predict_110(chi3_100, chi3_111)

axes = {name: np.array(v, float) / np.linalg.norm(v) for name, v in
        {"100": (1, 0, 0), "111": (1, 1, 1),
         "110": (1, 1, 0), "210": (2, 1, 0)}.items()}
main_axes = ("100", "111", "110")

# Free energy from its definition
p = sp.symbols("px py pz", real=True)
q = [x**2 for x in p]
p_squared = sum(q)
quartic = (a11 * sum(x**2 for x in q)
           + a12 * (q[0]*q[1] + q[1]*q[2] + q[2]*q[0]))
sixth = (a111 * sum(x**3 for x in q)
         + a112 * sum(q[i]**2 * (p_squared - q[i]) for i in range(3))
         + a123 * q[0] * q[1] * q[2])


def make_solver(energy):
    """Return a Newton solver of dEnergy/dP = E for the vector P."""
    gradient_expr = [sp.diff(energy, x) for x in p]
    gradient = sp.lambdify(p, gradient_expr, "numpy")
    hessian = sp.lambdify(
        p, [[sp.diff(g, x) for x in p] for g in gradient_expr], "numpy")

    def polarization(field_vector):
        value = chi * field_vector
        for _ in range(10):
            residual = np.array(gradient(*value), float) - field_vector
            value = value - np.linalg.solve(
                np.array(hessian(*value), float), residual)
        final = np.array(gradient(*value), float) - field_vector
        assert np.linalg.norm(final) < 1e-11 * np.linalg.norm(field_vector)
        return value
    return polarization


def longitudinal(solver, n, field):
    return n @ solver(field * n)


def apparent_chi3(solver, n, field):
    return (longitudinal(solver, n, field) / field - chi) / field**2


def limit_chi3(solver, n, field=1e6):
    """Zero-field limit, with the leading field error eliminated."""
    return (4 * apparent_chi3(solver, n, field)
            - apparent_chi3(solver, n, 2 * field)) / 3


solve_p = make_solver(a1 * p_squared + quartic + sixth)
solved = {k: limit_chi3(solve_p, n) for k, n in axes.items()}

# Round trip through the full nonlinear equation of state
for key, expected in zip(main_axes, (chi3_100, chi3_111, chi3_110)):
    assert abs(solved[key] / expected - 1) < 1e-5
s_210 = np.sum(axes["210"]**4)
formula_210 = -4 * chi**4 * (a11 * s_210 + a12 * (1 - s_210) / 2)
assert abs(solved["210"] / formula_210 - 1) < 1e-5


def tilt_degrees(n, field):
    vector = solve_p(field * n)
    return np.degrees(np.arctan2(np.linalg.norm(np.cross(n, vector)),
                                 n @ vector))


tilt_210 = tilt_degrees(axes["210"], work_field)
assert tilt_210 > 1e-3
assert all(tilt_degrees(axes[k], work_field) < 1e-9 for k in main_axes)
tilt_ratio = tilt_210 / tilt_degrees(axes["210"], work_field / 2)
assert abs(tilt_ratio - 4) < 0.1      # angle E^2 means transverse P is E^3


def slope(n, field):
    step = 0.02 * field
    return (longitudinal(solve_p, n, field + step)
            - longitudinal(solve_p, n, field - step)) / (2 * step)


def third_harmonic(n, amplitude):
    phases = 2 * np.pi * (np.arange(32) + 0.5) / 32
    signal = [longitudinal(solve_p, n, amplitude * np.sin(t))
              for t in phases]
    return 2 * np.mean(np.array(signal) * np.sin(3 * phases))


# Tolerances below cover the next order in the small test field
for key in main_axes:
    n, test_field = axes[key], 1e6
    slope_chi3 = (slope(n, test_field) - chi) / (3 * test_field**2)
    assert abs(slope_chi3 / solved[key] - 1) < 3e-3
    harmonic_chi3 = -4 * third_harmonic(n, test_field) / test_field**3
    assert abs(harmonic_chi3 / solved[key] - 1) < 2e-3

# Fifth-order response and finite-field error
chi5 = {}
for key, exact3 in zip(main_axes, (chi3_100, chi3_111, chi3_110)):
    n = axes[key]
    at_n = dict(zip(p, n))
    b = 4 * float(quartic.subs(at_n))
    c6 = 6 * float(sixth.subs(at_n))
    chi5[key] = 3 * chi**7 * b**2 - chi**6 * c6
    numerical = (apparent_chi3(solve_p, n, 1e6) - exact3) / 1e6**2
    assert abs(numerical / chi5[key] - 1) < 3e-3
chi5_mismatch = chi5["110"] / predict_110(chi5["100"], chi5["111"]) - 1
assert abs(chi5_mismatch) > 1e-3
apparent = {k: apparent_chi3(solve_p, axes[k], work_field)
            for k in main_axes}
finite_mismatch = apparent["110"] / predict_110(
    apparent["100"], apparent["111"]) - 1

# Error propagation, checked by random sampling
error3, error1 = 0.03, 0.01
combined = np.hypot(error3 * chi3_100, 3 * error3 * chi3_111)
rel_a11 = np.hypot(error3, 4 * error1)
rel_a12 = np.hypot(combined / abs(3*chi3_111 - chi3_100), 4 * error1)
sigma_110 = combined / 4
sigma_residual = np.hypot(sigma_110, error3 * chi3_110)
rng = np.random.default_rng(4)
draw = rng.normal(size=(4, 400000))
r100 = chi3_100 * (1 + error3 * draw[0])
r111 = chi3_111 * (1 + error3 * draw[1])
r110 = chi3_110 * (1 + error3 * draw[2])
chi_factor = (1 + error1 * draw[3])**-4
sample11, sample12 = recover(r100, r111)
assert abs(np.std(sample11 * chi_factor) / a11 / rel_a11 - 1) < 0.02
assert abs(np.std(sample12 * chi_factor) / a12 / rel_a12 - 1) < 0.02
assert abs(np.std(r110 - predict_110(r100, r111)) / sigma_residual - 1) < 0.02

# Adiabatic response: internal energy at fixed entropy
a0 = 1 / (2 * epsilon_0 * curie_constant)
curie_temperature = temperature - curie_constant / chi_rel
adiabatic_energy = (heat_capacity * temperature
                    * sp.exp(a0 * p_squared / heat_capacity)
                    - a0 * curie_temperature * p_squared + quartic + sixth)
solve_adiabatic = make_solver(adiabatic_energy)
adiabatic = {k: limit_chi3(solve_adiabatic, axes[k]) for k in main_axes}
ad11, ad12 = recover(adiabatic["100"], adiabatic["111"])
thermal_shift = a0**2 * temperature / (2 * heat_capacity)
assert abs((ad11 - a11) / thermal_shift - 1) < 2e-3
assert abs((ad12 - a12) / (2 * thermal_shift) - 1) < 2e-3
assert abs(adiabatic["110"] / predict_110(
    adiabatic["100"], adiabatic["111"]) - 1) < 1e-5

# Electrostriction: strain Sii = Q11 Pi^2 + Q12 (P^2 - Pi^2),
# engineering shear = Q44 Pi Pj. Round model values.
Q11, Q12, Q44 = 0.05, -0.015, 0.02             # m^4/C^2
s11, s12, s44 = 3.5e-12, -0.8e-12, 8e-12       # 1/Pa
compliance = np.diag([s11 - s12] * 3 + [s44 / 2] * 3)
compliance[:3, :3] += s12
stiffness = np.linalg.inv(compliance)


def strain_vector(t):
    """Symmetric tensor as a vector that preserves the scalar product."""
    return np.array([t[0, 0], t[1, 1], t[2, 2], np.sqrt(2) * t[1, 2],
                     np.sqrt(2) * t[0, 2], np.sqrt(2) * t[0, 1]])


def clamping_energy(n, film):
    """Elastic energy per P^4: film clamped in plane, or fully clamped."""
    tensor = Q44 / 2 * np.outer(n, n)
    np.fill_diagonal(tensor, Q11 * n**2 + Q12 * (1 - n**2))
    strain = strain_vector(tensor)
    if film:
        free = np.array([strain_vector((np.outer(n, e) + np.outer(e, n)) / 2)
                         for e in np.eye(3)]).T
        relaxed = np.linalg.solve(free.T @ stiffness @ free,
                                  free.T @ stiffness @ strain)
        strain = strain - free @ relaxed
    return strain @ stiffness @ strain / 2


film_100 = clamping_energy(axes["100"], True)
assert abs(film_100 / (Q12**2 / (s11 + s12)) - 1) < 1e-10


def clamped_responses(film):
    responses = {}
    for key in main_axes:
        extra = clamping_energy(axes[key], film)
        # The added P^4 energy is exact on each symmetry axis.
        solver = make_solver(a1 * p_squared + quartic + sixth
                             + extra * p_squared**2)
        responses[key] = limit_chi3(solver, axes[key])
    return responses


full_clamp, film_clamp = clamped_responses(False), clamped_responses(True)
full11, full12 = recover(full_clamp["100"], full_clamp["111"])
full_mismatch = full_clamp["110"] / predict_110(
    full_clamp["100"], full_clamp["111"]) - 1
film_mismatch = film_clamp["110"] / predict_110(
    film_clamp["100"], film_clamp["111"]) - 1
assert abs(full_mismatch) < 1e-5
assert abs(film_mismatch) > 1e-3

# Other systematic errors
d_for_p_error = (chi / (chi + epsilon_0))**4 - 1
offset = temperature - curie_temperature
warm_factor = (offset / (offset + 1))**4
warm_solver = make_solver((a1 + a0) * p_squared + quartic + sixth)
warm_chi = 1 / (2 * (a1 + a0))


def warm_apparent(field):
    return (longitudinal(warm_solver, axes["111"], field) / field
            - warm_chi) / field**2


warm_111 = (4 * warm_apparent(1e6) - warm_apparent(2e6)) / 3
assert abs(warm_111 / chi3_111 / warm_factor - 1) < 1e-5
warm_prediction_shift = predict_110(chi3_100, warm_111) / chi3_110 - 1

esu_per_coulomb = 10 * light_speed
gaussian_factor = 1e7 * 1e10 / esu_per_coulomb**4


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("chi3 unit U = uC/cm^2 per (MV/cm)^3")
show("input chi/eps0", chi_rel)
show("chi", chi * MV_CM / UC_CM2, "uC/cm^2 per MV/cm")
show("input chi3[100]", chi3_100 / CHI3_UNIT, "U")
show("input chi3[111]", chi3_111 / CHI3_UNIT, "U")
show("alpha1", a1, "J m/C^2")
show("alpha11", a11, "J m^5/C^4")
show("alpha12", a12, "J m^5/C^4")
show("alpha11 Gaussian", a11 * gaussian_factor, "erg cm^5/esu^4")
show("alpha12 Gaussian", a12 * gaussian_factor, "erg cm^5/esu^4")
show("predicted chi3[110]", chi3_110 / CHI3_UNIT, "U")
show("solved chi3[110]", solved["110"] / CHI3_UNIT, "U", 7)
show("solved chi3[210]", solved["210"] / CHI3_UNIT, "U", 6)
show("working field", work_field / MV_CM, "MV/cm")
show("tilt of P for [210]", tilt_210, "degree", 3)
for key in main_axes:
    show(f"slope change [{key}]",
         100 * (slope(axes[key], work_field) / chi - 1), "%", 3)
show("sin(3wt) coefficient [100]",
     third_harmonic(axes["100"], work_field) / UC_CM2, "uC/cm^2", 3)
print("alpha111, alpha112, alpha123:",
      f"{a111:.1e}, {a112:.1e}, {a123:.1e} J m^9/C^6")
for key in main_axes:
    show(f"one-field chi3 [{key}]", apparent[key] / CHI3_UNIT, "U")
show("one-field [110] mismatch", 100 * finite_mismatch, "%", 3)
show("chi5 relation mismatch", 100 * chi5_mismatch, "%", 3)
show("assumed error of each chi3", 100 * error3, "%")
show("assumed error of chi", 100 * error1, "%")
show("error of alpha11", 100 * rel_a11, "%", 3)
show("error of alpha12", 100 * rel_a12, "%", 3)
show("error of predicted chi3[110]", sigma_110 / CHI3_UNIT, "U", 3)
show("error of [110] residual", sigma_residual / CHI3_UNIT, "U", 3)
show("breakdown/working field, rough", breakdown_field / work_field)
show("D used for P: coefficient error", 100 * d_for_p_error, "%", 3)
print(f"T, Curie constant: {temperature:g}, {curie_constant:g} K")
show("Curie-Weiss temperature", curie_temperature, "K", 3)
show("heat capacity", heat_capacity, "J/(m^3 K)")
show("adiabatic shift alpha11", 100 * (ad11 / a11 - 1), "%", 3)
show("adiabatic shift alpha12", 100 * (ad12 / a12 - 1), "%", 3)
print(f"Q11, Q12, Q44: {Q11}, {Q12}, {Q44} m^4/C^2")
print(f"s11, s12, s44: {s11:.1e}, {s12:.1e}, {s44:.1e} 1/Pa")
show("full-clamp shift alpha11", 100 * (full11 / a11 - 1), "%", 3)
show("full-clamp shift alpha12", 100 * (full12 / a12 - 1), "%", 3)
show("film [110] mismatch", 100 * film_mismatch, "%", 3)
show("[111] run 1 K warmer: chi3[111]", 100 * (warm_factor - 1), "%", 3)
show("same: predicted chi3[110]", 100 * warm_prediction_shift, "%", 3)
print("verified")
```

Running it gives:

```
chi3 unit U = uC/cm^2 per (MV/cm)^3
input chi/eps0: 300
chi: 26.56 uC/cm^2 per MV/cm
input chi3[100]: -30 U
input chi3[111]: -18 U
alpha1: 1.882e+08 J m/C^2
alpha11: 1.507e+09 J m^5/C^4
alpha12: 1.205e+09 J m^5/C^4
alpha11 Gaussian: 1.865e-12 erg cm^5/esu^4
alpha12 Gaussian: 1.492e-12 erg cm^5/esu^4
predicted chi3[110]: -21 U
solved chi3[110]: -20.99999 U
solved chi3[210]: -24.24 U
working field: 0.05 MV/cm
tilt of P for [210]: 0.0232 degree
slope change [100]: -0.837 %
slope change [111]: -0.504 %
slope change [110]: -0.588 %
sin(3wt) coefficient [100]: 0.000929 uC/cm^2
alpha111, alpha112, alpha123: 5.0e+09, 3.0e+09, -3.0e+09 J m^9/C^6
one-field chi3 [100]: -29.77 U
one-field chi3 [111]: -17.91 U
one-field chi3 [110]: -20.89 U
one-field [110] mismatch: 0.0337 %
chi5 relation mismatch: -5.93 %
assumed error of each chi3: 3 %
assumed error of chi: 1 %
error of alpha11: 5 %
error of alpha12: 8.7 %
error of predicted chi3[110]: 0.463 U
error of [110] residual: 0.782 U
breakdown/working field, rough: 6
D used for P: coefficient error: -1.32 %
T, Curie constant: 300, 80000 K
Curie-Weiss temperature: 33.3 K
heat capacity: 3e+06 J/(m^3 K)
adiabatic shift alpha11: 1.65 %
adiabatic shift alpha12: 4.13 %
Q11, Q12, Q44: 0.05, -0.015, 0.02 m^4/C^2
s11, s12, s44: 3.5e-12, -8.0e-13, 8.0e-12 1/Pa
full-clamp shift alpha11: 24.1 %
full-clamp shift alpha12: -19.3 %
film [110] mismatch: 1.96 %
[111] run 1 K warmer: chi3[111]: -1.49 %
same: predicted chi3[110]: -0.955 %
verified
```
